# Potential step and spurious periodic field of a dipolar slab

## Problem

In an atomistic model of a surface, a thin slab of material lies in the $xy$ plane and repeats in both lateral directions. Each lateral cell has area $A=0.40\ \mathrm{nm^2}$ and carries a total dipole $p=1.0$ D along the surface normal, $+z$. The slab is neutral and has vacuum above and below it.

(a) Find the difference between the electrostatic potentials in the two vacuum regions when the slab is isolated along $z$.

(b) The same charge distribution is now placed in a cell that also repeats along $z$, with total length $L=3.0$ nm. The potential is required to be periodic, and no dipole correction is applied. Find the field that appears in the vacuum, with its direction.

(c) The slab is $w=1.0$ nm thick. What potential drop would be read across the vacuum of this cell, how is the true step recovered, and how large is the energy error?

**Conventions.** The length $L$ includes both slab and vacuum. A dipole along $+z$ has its positive charge on the $+z$ side. The potential $\phi$ is that felt by a positive test charge, so an electron has potential energy $-e\phi$. In parts (a) to (c) the charge distribution is held fixed, so 1.0 D is the dipole actually present in the cell. A slab that polarizes in response to the field is treated in the second variation.

## Hints

1. Average the potential over the lateral cell. What is left of Poisson's equation?
2. For an isolated neutral slab, what is the averaged field on each side? Integrate $\phi'$ across the slab by parts and look for the dipole moment.
3. The isolated and periodic potentials come from the same charge. What equation does their difference obey within one cell?
4. A periodic function has equal values at the two ends of a cell. The isolated potential does not.
5. For the energy, use $\tfrac12\int\rho\phi$ with each potential and subtract.

## Full solution

### (a) The potential step

Let $\phi(z)$ and $\rho(z)$ be the potential and charge density averaged over the lateral cell. Poisson's equation is $\partial_x^2\phi+\partial_y^2\phi+\partial_z^2\phi=-\rho/\varepsilon_0$. On averaging, the first two terms vanish, because the integral of a lateral second derivative is a difference of slopes at opposite edges of the cell, and these are equal by periodicity. Hence

$$\phi''(z)=-\frac{\rho(z)}{\varepsilon_0}.$$

Take a point $z_1$ in the vacuum below the slab and a point $z_2$ above it. Integrating once gives

$$\phi'(z_2)-\phi'(z_1)=-\frac{1}{\varepsilon_0}\int_{z_1}^{z_2}\rho\,dz=0,$$

since the slab is neutral. The field is therefore the same on both sides. With no external field applied, this common value is zero, and both vacuum regions are flat in potential.

The step is the integral of the slope. Integrating by parts,

$$\Delta\phi=\phi(z_2)-\phi(z_1)=\int_{z_1}^{z_2}\phi'\,dz=\Big[z\phi'\Big]_{z_1}^{z_2}-\int_{z_1}^{z_2}z\,\phi''\,dz .$$

The bracket vanishes because $\phi'=0$ at both ends. In the last term, $\phi''=-\rho/\varepsilon_0$ turns the minus sign into a plus:

$$\Delta\phi=\frac{1}{\varepsilon_0}\int_{z_1}^{z_2}z\rho\,dz .$$

The dipole per lateral cell is $p=A\int z\rho\,dz$, so

$$\boxed{\Delta\phi=\frac{p}{\varepsilon_0A}}$$

Shifting the origin of $z$ by $b$ changes the integral by $b\int\rho\,dz=0$, so the result does not depend on the origin. It does not depend on how the charge is arranged inside the slab either, as long as the total dipole is the same.

For the numbers, $1.0\ \mathrm{D}=3.33564\times10^{-30}$ C m. The dipole per area is

$$\frac pA=\frac{3.33564\times10^{-30}\ \mathrm{C\,m}}{0.40\times10^{-18}\ \mathrm{m^2}}=8.339\times10^{-12}\ \mathrm{C/m},$$

and therefore

$$\Delta\phi=\frac{8.339\times10^{-12}\ \mathrm{C/m}}{8.854\times10^{-12}\ \mathrm{F/m}}=0.942\ \mathrm V .$$

To the two digits of the data, the step is **0.94 V**, with the higher potential on the $+z$ side. An electron at rest in the vacuum has an energy lower by 0.94 eV on that side. If the slab has a single Fermi level, the work functions of its two faces differ by the same amount, and the $+z$ face has the smaller one.

The dipole itself is modest: 1.0 D equals $0.0208\,e\,$nm, one elementary charge displaced by about 0.02 nm. The step is large because every surface cell contributes.

**How far out is the average meaningful?** Suppose the dipoles are points on a square lattice of spacing $a=\sqrt A\approx0.63$ nm. A charge sheet with lateral wavevector $G$ and amplitude $\sigma_G$ has the potential $\sigma_Ge^{-Gz}/(2\varepsilon_0G)$ above it. A dipole layer consists of such a sheet displaced upward by a small distance $d$, and an opposite sheet left in place. Its potential is $-d$ times the $z$ derivative of the sheet potential, which is $d\,\sigma_Ge^{-Gz}/(2\varepsilon_0)$. For point dipoles $d\,\sigma_G=p/A$ for every lattice wavevector, so each wave has amplitude $(\Delta\phi/2)e^{-Gz}$.

The four shortest wavevectors have $G=2\pi/a$. Their waves add to $+4$ amplitudes above a dipole and to $-4$ above the centre of a lattice square. To leading order, the potential difference between these two sites is

$$8\cdot\frac{\Delta\phi}{2}\,e^{-2\pi z/a}=4\,\Delta\phi\,e^{-2\pi z/a}.$$

This is 26 mV at a height of 0.5 nm and 0.18 mV at 1.0 nm. In the middle of the 2.0 nm vacuum, the laterally averaged potential is thus a good description for this lattice. Close to the surface it is not. The decay length is set by the longest lateral period, not by the area. A rectangular cell of the same area with a long side of 1.3 nm has two shortest waves and a variation of $2\,\Delta\phi\,e^{-2\pi z/1.3\,\mathrm{nm}}\approx15$ mV at 1.0 nm. Charged ions alternating along the surface add lateral waves of their own, which can be much larger than those of the dipoles.

### (b) The spurious field

Let $\phi_{\rm iso}$ be the isolated potential of part (a), and $\phi_{\rm per}$ the periodic one. Choose a cell from $z_0$ to $z_0+L$ whose ends lie in vacuum. Inside it both potentials obey Poisson's equation with the same $\rho$, so their difference has zero second derivative and must be linear:

$$\phi_{\rm per}(z)=\phi_{\rm iso}(z)-Ez+c .$$

The constant $c$ has no physical effect here. The constant $E$ is fixed by periodicity, $\phi_{\rm per}(z_0+L)=\phi_{\rm per}(z_0)$. Writing this out,

$$\phi_{\rm iso}(z_0+L)-E(z_0+L)+c=\phi_{\rm iso}(z_0)-Ez_0+c .$$

Cancelling $c$ and $-Ez_0$, and using $\phi_{\rm iso}(z_0+L)-\phi_{\rm iso}(z_0)=\Delta\phi$, leaves $\Delta\phi-EL=0$. The slopes at the two ends also match, since $\phi_{\rm iso}'=0$ at both. In the vacuum the field is $-\phi_{\rm per}'=E$, so

$$\boxed{E=\frac{\Delta\phi}{L}=\frac{p}{\varepsilon_0AL}}$$

The positive sign means that the field points along $+z$, parallel to the dipole. The reason is direct: the potential rises on crossing the slab upward, and it must come down again before the next slab is reached.

With the given cell,

$$E=\frac{0.942\ \mathrm V}{3.0\ \mathrm{nm}}=0.314\ \mathrm{V/nm},$$

or **0.31 V/nm, which is 3.1 MV/cm**. The full cell length enters, not the vacuum width, because the linear term $-Ez$ runs through the slab as well.

A numerical solution supports this. Three Gaussian charge sheets of standard deviation 0.03 nm were placed at $z=1.2$, 1.5 and 1.8 nm, with charges in the ratio $-1:0.3:0.7$, and scaled to a total of 1.0 D. Direct integration for the isolated slab gives a step of 0.9418 V, and a Fourier solution in the 3.0 nm cell gives a vacuum field of 0.3139 V/nm. Both agree with the formulas to the digits shown.

### (c) Apparent drop, correction and energy

From the top face of one slab to the bottom face of the next, the vacuum is $L-w$ wide. The drop across it is

$$E(L-w)=\Delta\phi\left(1-\frac wL\right)=0.942\ \mathrm V\times\frac{2.0}{3.0}=0.628\ \mathrm V .$$

One third of the true step is missing, because the spurious field also tilts the potential inside the slab, by $Ew=0.314$ V. There is also no flat region from which a vacuum level could be read.

For fixed charge the cure follows from the linear relation in part (b). Adding $+Ez$ within the cell gives $\phi_{\rm iso}+c$, with two flat vacuum levels. The added ramp jumps back at the cell boundary, so that boundary must lie in vacuum, where there is no charge to feel the jump. In the numerical example this restores a step of 0.9418 V.

In a self-consistent calculation the ramp has to be included while the electron density is being found. Adding it afterwards, with $E$ taken from the total dipole then present in the cell, removes the field from the plotted potential, but leaves the polarization that the field has already caused. The step read is then that of the enlarged dipole, not that of the isolated slab.

The electrostatic energy per lateral cell is $U=\tfrac12A\int\rho\phi\,dz$ for this laterally averaged charge. Subtracting the isolated value from the periodic one,

$$U_{\rm per}-U_{\rm iso}=\frac A2\int\rho\,(-Ez+c)\,dz=-\frac E2\,A\!\int z\rho\,dz+\frac{cA}{2}\int\rho\,dz=-\frac{pE}{2}.$$

The second integral vanished by neutrality. Numerically,

$$-\tfrac12\,(0.02082\ e\,\mathrm{nm})(0.3139\ \mathrm{V/nm})=-3.27\ \mathrm{meV}.$$

An energy error of about 3 meV per cell thus goes together with a 0.31 V error in the apparent step. A total energy that looks converged with cell length does not show that the vacuum potentials are converged.

**Where the results fail.** A charged slab has different fields on its two sides, so a single step is not defined. If charge fills the whole length $L$, no choice of cell ends in vacuum, and the argument of part (b) cannot be applied as it stands. A slab that merely straddles the chosen boundary is harmless, because the cell can be shifted along $z$ until its ends lie in vacuum.

## Variation 1: would a longer cell help?

*Keep the slab and its charge fixed, and double the cell length to 6.0 nm. What is the field, and what length would bring it down to 0.01 V/nm?*

The field is inversely proportional to $L$, so it halves to 0.157 V/nm. Setting $\Delta\phi/L=0.01$ V/nm gives

$$L=\frac{0.9418\ \mathrm V}{0.01\ \mathrm{V/nm}}=94\ \mathrm{nm},$$

which is almost entirely empty space. The drop across the vacuum behaves differently: $\Delta\phi(1-w/L)$ tends to the full $\Delta\phi$ as $L$ grows. A longer cell spreads the drop over a greater distance without removing it.

A second remedy follows from $E=p/(\varepsilon_0AL)$. If the slab is built with mirror-image faces, their dipoles are opposite, the total $p$ is zero, and the spurious field vanishes for any $L$. The price is that both faces must carry the same surface structure, which usually means more atoms in the cell.

## Variation 2: a slab that polarizes

*Let 1.0 D now be the dipole of a fixed thin layer on the top face of a dielectric slab, with relative permittivity $\varepsilon$ and thickness $w=1.0$ nm. Find the vacuum field in the uncorrected 3.0 nm cell.*

The layer is taken to lie just outside the dielectric. (A layer embedded in it would be screened, and its step would be smaller by the factor $\varepsilon$.) When isolated, the thin layer produces no averaged field on either side of itself. The dielectric then has no laterally averaged polarization, and the step is still $\Delta\phi=p/(\varepsilon_0A)$. In the periodic cell there is a field $E$ in the vacuum. Continuity of the normal displacement makes the field in the dielectric $E/\varepsilon$. Going once up through the cell, the potential falls by $E(L-w)$ in vacuum and by $Ew/\varepsilon$ in the dielectric, and it rises by $\Delta\phi$ across the layer. The sum must be zero:

$$E(L-w)+\frac{Ew}{\varepsilon}-\Delta\phi=0\quad\Rightarrow\quad E=\frac{\Delta\phi}{L-w+w/\varepsilon}.$$

For $\varepsilon=1$ this returns $\Delta\phi/L$. For a metal, $\varepsilon\to\infty$, it becomes $\Delta\phi/(L-w)=0.471$ V/nm, and the whole step falls across the vacuum.

The law of part (b) still holds if $p$ is replaced by the total dipole. The polarization of the dielectric is $\varepsilon_0(\varepsilon-1)E/\varepsilon$, and its volume per cell is $Aw$, so

$$p_{\rm tot}=\varepsilon_0A\,\Delta\phi+\varepsilon_0AwE\left(1-\frac1\varepsilon\right).$$

Inserting $\Delta\phi=E(L-w+w/\varepsilon)$ gives

$$p_{\rm tot}=\varepsilon_0AE\left(L-w+\frac w\varepsilon+w-\frac w\varepsilon\right)=\varepsilon_0AEL .$$

The field enlarges the dipole that causes it, which is why a self-consistent calculation can report a larger dipole than the isolated slab has.

**Beside a real oxide.** Take a slab of gallium oxide, Ga$_2$O$_3$, and suppose that wet polishing has left a polar layer on one face. The dipole of 1.0 D per cell is kept as an assumed value, not a measured one. The relative permittivity of the bulk oxide is roughly 3.5 if the ions are held fixed and roughly 10 if they can relax. For a slab only 1 nm thick, these bulk values are a rough guide. With fixed ions,

$$E=\frac{0.9418\ \mathrm V}{(2.0+1.0/3.5)\ \mathrm{nm}}\approx0.41\ \mathrm{V/nm},$$

and the total dipole is about 1.3 D. With relaxed ions the values are about 0.45 V/nm and 1.4 D. Such an oxide thus breaks the assumption of rigid charge, and its polarization raises the spurious field by roughly 30 or 40 percent relative to part (b). With fixed ions, the laterally averaged field inside the slab is about 1.2 MV/cm, below a rough bulk breakdown field of 8 MV/cm, and it tilts the bands by 0.12 eV, against a gap of roughly 5 eV. This tilt, not the vacuum drop of 0.82 V, is the offset between the levels at the two faces. Within a few tenths of a nanometre of a layer of discrete dipoles, the local field can exceed this average several times over. That local field is present in the isolated slab as well, and the continuum model does not describe it. On these estimates the slab responds as a dielectric and does not transfer charge between its faces, provided that surface states in the gap do not open an easier path.

The spurious field belongs to the periodic calculation, not to the real surface. The 0.94 V step would be physical for this layer in vacuum. Under a liquid, oriented water and dissolved ions add contributions of their own, which this model does not supply.

The values used here are collected in the numerical output below.

## Computed values

```
surface area: 0.40 nm^2
dipole: 1.00 D
dipole in SI: 3.33564e-30 C m
dipole in electron units: 0.02082 e nm
vacuum permittivity: 8.85419e-12 F/m
dipole per area: 8.3391e-12 C/m
cell length: 3.00 nm
slab thickness: 1.00 nm
potential step, formula: 0.9418 V
potential step, Green function: 0.9418 V
potential step, point-dipole sum: 0.9418 V
spurious field, formula: 0.3139 V/nm
spurious field, Fourier solution: 0.3139 V/nm
spurious field, converted: 3.139 MV/cm
apparent drop across vacuum: 0.6279 V
step after linear correction: 0.9418 V
fixed-charge energy error: -3.27 meV per cell
field in 6 nm cell: 0.1570 V/nm
cell length for 0.01 V/nm: 94.2 nm
rough permittivity, fixed ions: 3.5
rough permittivity, relaxed ions: 10
field, polarizable slab, fixed ions: 0.412 V/nm
field, polarizable slab, relaxed ions: 0.448 V/nm
field, metallic limit: 0.471 V/nm
total dipole, fixed ions: 1.312 D
total dipole, relaxed ions: 1.429 D
field increase, fixed ions: 31 percent
field increase, relaxed ions: 43 percent
field inside slab, fixed ions: 1.18 MV/cm
rough breakdown field: 8 MV/cm
band tilt across slab, fixed ions: 0.118 eV
vacuum drop, fixed ions: 0.824 V
rough band gap: 5 eV
lateral variation at 0.5 nm: 26.2 mV
lateral variation at 1.0 nm: 0.18 mV
```
